# Reading the Physical Scattering Rate from Null Events in Monte Carlo: a numerical check

```python
"""
Result under test: in a steady Monte Carlo run with constant total event rate G,
the time-averaged physical scattering rate is G * (1 - null fraction), provided
the physical rate never exceeds G in the states visited.
Example: holes in a tellurium film with rough, round model parameters.
Energies are in eV, velocities in m/s, rates in 1/s unless a label says otherwise.
The scattering strengths are calibrated, so they do not predict the material.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaincc

TOTAL_RATE = 5e13
NULL_FRACTION = 0.72
inferred_rate = TOTAL_RATE * (1 - NULL_FRACTION)

Q, HBAR = const.e, const.hbar
MASS_RATIO = 0.2
MASS = MASS_RATIO * const.m_e
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / Q
PHONON = 0.015
GAP = 0.33
FIELD = 1e5            # V/m
HIGH_FIELD = 5e5       # V/m
THICKNESS = 30e-9      # m
DENSITY = 2e23         # 1/m^3
BATCHES = 30


def dos_shape(energy, alpha):
    """Density-of-states shape; alpha (1/eV) is the nonparabolicity."""
    if alpha == 0:
        return np.sqrt(energy)
    return np.sqrt(energy * (1 + alpha * energy)) * (1 + 2 * alpha * energy)


def unit_channels(energy, temperature=TEMPERATURE, alpha=0.0):
    """Acoustic, phonon-absorption and phonon-emission rates, unit coupling."""
    phonons = 1 / np.expm1(PHONON * Q / (const.k * temperature))
    acoustic = temperature / TEMPERATURE * dos_shape(energy, alpha)
    absorb = phonons * dos_shape(energy + PHONON, alpha)
    emit = (phonons + 1) * dos_shape(np.maximum(energy - PHONON, 0), alpha)
    return acoustic, absorb, emit


def thermal_mean(function, temperature=TEMPERATURE, alpha=0.0):
    """Average over a nondegenerate equilibrium distribution."""
    kt = const.k * temperature / Q

    def weight(energy):
        return dos_shape(energy, alpha) * np.exp(-energy / kt)

    def integral(f):
        return (quad(f, 0, PHONON, limit=200)[0]
                + quad(f, PHONON, 40 * kt, limit=200)[0])
    return integral(lambda e: weight(e) * function(e)) / integral(weight)


ACOUSTIC = 0.5 * inferred_rate / thermal_mean(lambda e: unit_channels(e)[0])
OPTICAL = 0.5 * inferred_rate / thermal_mean(lambda e: sum(unit_channels(e)[1:]))


def channels(energy, temperature=TEMPERATURE, alpha=0.0):
    acoustic, absorb, emit = unit_channels(energy, temperature, alpha)
    return ACOUSTIC * acoustic, OPTICAL * absorb, OPTICAL * emit


def physical_rate(energy, temperature=TEMPERATURE, alpha=0.0):
    return sum(channels(energy, temperature, alpha))


def kinetic_energy(v_along, v_across_squared):
    return 0.5 * MASS / Q * (v_along**2 + v_across_squared)


def thermal_start(rng, count):
    v = rng.normal(0, np.sqrt(KT * Q / MASS), (3, count))
    return v[0], v[1]**2 + v[2]**2


def scatter(v_along, v_across_squared, energy, chosen, rng):
    """Choose a mechanism and an isotropic final direction."""
    old = energy[chosen]
    acoustic, absorb, emit = channels(old)
    pick = rng.random(chosen.size) * (acoustic + absorb + emit)
    change = np.where(pick < acoustic, 0.0,
                      np.where(pick < acoustic + absorb, PHONON, -PHONON))
    new = np.maximum(old + change, 0)
    speed_squared = 2 * new * Q / MASS
    cosine = rng.uniform(-1, 1, chosen.size)
    v_along[chosen] = np.sqrt(speed_squared) * cosine
    v_across_squared[chosen] = speed_squared * (1 - cosine**2)
    return new


def batch_sum(values):
    return values.reshape(BATCHES, -1).sum(axis=1)


def mean_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def null_event_run(total_rate, field, seed, count=6000, recorded=600):
    rng = np.random.default_rng(seed)
    along, across2 = thermal_start(rng, count)
    acceleration = Q * field / MASS
    nodes, weights = np.polynomial.legendre.leggauss(3)
    nodes, weights = (nodes + 1) / 2, weights / 2
    elapsed, rate_time, distance = np.zeros((3, count))
    accepted, rate_events, rate_real = np.zeros((3, count))
    blocking, excessive = 0.0, 0
    warmup = int(8e-12 * total_rate)
    for step in range(warmup + recorded):
        flight = rng.exponential(1 / total_rate, count)
        if step >= warmup:
            elapsed += flight
            distance += flight * (along + acceleration * flight / 2)
            for node, weight in zip(nodes, weights):
                speed = along + acceleration * flight * node
                rate_time += weight * flight * physical_rate(
                    kinetic_energy(speed, across2))
        along += acceleration * flight
        energy = kinetic_energy(along, across2)
        rate = physical_rate(energy)
        real = rng.random(count) * total_rate < rate
        final = scatter(along, across2, energy, np.flatnonzero(real), rng)
        if step >= warmup:
            accepted += real
            rate_events += rate
            rate_real += rate * real
            blocking += np.exp(-final / KT).sum()
            excessive += np.count_nonzero(rate > total_rate)
    events = recorded * count / BATCHES
    counted = total_rate * batch_sum(accepted) / events
    timed = batch_sum(rate_time) / batch_sum(elapsed)
    sampled = batch_sum(rate_events) / events
    return {
        "null": 1 - accepted.sum() / (recorded * count),
        "counted": mean_error(counted), "timed": mean_error(timed),
        "difference": mean_error(counted - timed),
        "event_difference": mean_error(sampled - timed),
        "at_real": rate_real.sum() / accepted.sum(),
        "drift": mean_error(batch_sum(distance) / batch_sum(elapsed)),
        "boltzmann_final": blocking / accepted.sum(),
        "excessive": excessive / (recorded * count),
        "events": recorded * count}


def direct_run(field, seed, count=3000, step_time=2e-15):
    """No null events: collide when the integrated hazard reaches its draw."""
    rng = np.random.default_rng(seed)
    along, across2 = thermal_start(rng, count)
    remaining = rng.exponential(1, count)
    collisions = np.zeros(count)
    warmup, recorded = 4000, 6000
    for step in range(warmup + recorded):
        along += Q * field / MASS * step_time
        energy = kinetic_energy(along, across2)
        remaining -= physical_rate(energy) * step_time
        chosen = np.flatnonzero(remaining < 0)
        if chosen.size:
            scatter(along, across2, energy, chosen, rng)
            remaining[chosen] += rng.exponential(1, chosen.size)
            if step >= warmup:
                collisions[chosen] += 1
    duration = recorded * step_time * count / BATCHES
    return mean_error(batch_sum(collisions) / duration)


# Two-state check: an event chain against mean waiting times without null events.
state_rates = np.array([1.05e13, 2.10e13])
jump = state_rates / TOTAL_RATE
event_matrix = np.array([[1 - jump[0], jump[0]], [jump[1], 1 - jump[1]]])
values, vectors = np.linalg.eig(event_matrix.T)
occupation = np.real(vectors[:, np.argmax(np.real(values))])
occupation /= occupation.sum()
two_state_null = occupation @ np.diag(event_matrix)
two_state_rate = 2 / np.sum(1 / state_rates)
two_state_at_real = occupation @ state_rates**2 / (occupation @ state_rates)
assert abs(TOTAL_RATE * (1 - two_state_null) / two_state_rate - 1) < 1e-10
assert abs(inferred_rate / two_state_rate - 1) < 1e-10

main = null_event_run(TOTAL_RATE, FIELD, 11)
double = null_event_run(2 * TOTAL_RATE, FIELD, 12)
hot = null_event_run(2 * TOTAL_RATE, HIGH_FIELD, 13)
LOW_TOTAL = 1.5e13
undersized = null_event_run(LOW_TOTAL, FIELD, 14)
direct = direct_run(FIELD, 15)

# Statistical tests use 4.5 standard errors from independent particle batches.
for result in (main, double, hot):
    for key in ("difference", "event_difference"):
        difference, error = result[key]
        assert abs(difference) < 4.5 * error
    assert result["excessive"] < 1e-4
for other in (double["counted"], direct):
    combined_error = np.hypot(main["counted"][1], other[1])
    assert abs(main["counted"][0] - other[0]) < 4.5 * combined_error
assert abs(main["counted"][0] / inferred_rate - 1) < 0.05
assert main["at_real"] > 1.1 * main["timed"][0]
assert undersized["counted"][0] < 0.97 * main["counted"][0]
assert undersized["difference"][0] < -10 * undersized["difference"][1]

rough_mobility = Q / (MASS * inferred_rate) * 1e4
run_mobility, mobility_error = np.array(main["drift"]) / FIELD * 1e4
assert 0.6 < run_mobility / rough_mobility < 1.2

# Rough sizes of effects left out of the simulation.
# The nonparabolic estimates change only the density of states. They omit the
# overlap factor of the band states, which makes the rise in rate much smaller.
limit_energy = brentq(lambda e: physical_rate(e) - TOTAL_RATE, 0.01, 3)
alpha = (1 - MASS_RATIO)**2 / GAP
bent_rate = thermal_mean(lambda e: physical_rate(e, alpha=alpha), alpha=alpha)
bent_limit = brentq(lambda e: physical_rate(e, alpha=alpha) - TOTAL_RATE, 0.01, 3)
WARM = 358.0
warm_rate = thermal_mean(lambda e: physical_rate(e, WARM), WARM)
mean_speed = np.sqrt(8 * KT * Q / (np.pi * MASS))
surface_rate = mean_speed / (2 * THICKNESS)
subband_gap = 3 * (np.pi * HBAR / THICKNESS)**2 / (2 * MASS * Q)
band_density = 2 * (MASS * KT * Q / (2 * np.pi * HBAR**2))**1.5
blocked = DENSITY / band_density * main["boltzmann_final"]
above_gap = gammaincc(1.5, GAP / KT)
tunnel_exponent = 4 * np.sqrt(2 * MASS) * (GAP * Q)**1.5 / (3 * HBAR * Q * FIELD)
AXIS_RATIO = 2.0
light_gain = AXIS_RATIO**(1 / 3)
heavy_gain = AXIS_RATIO**(-2 / 3)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Given total event rate", TOTAL_RATE, "1/s")
show("Given null fraction", 100 * NULL_FRACTION, "%")
show("Physical fraction", 100 * (1 - NULL_FRACTION), "%")
show("Inferred time-averaged physical rate", inferred_rate, "1/s")
show("Mean time between all events", 1e15 / TOTAL_RATE, "fs")
show("Mean time between physical collisions", 1e15 / inferred_rate, "fs")
show("Null events per physical event", NULL_FRACTION / (1 - NULL_FRACTION))
show("Rate if null fraction is 72.5%", TOTAL_RATE * (1 - 0.725), "1/s")
show("Rate if null fraction is 71.5%", TOTAL_RATE * (1 - 0.715), "1/s")
show("Two-state lower rate", state_rates[0], "1/s")
show("Two-state higher rate", state_rates[1], "1/s")
show("Two-state time share at lower rate", 100 * occupation[0], "%")
show("Two-state null fraction", 100 * two_state_null, "%")
show("Two-state rate from waiting times", two_state_rate, "1/s")
show("Two-state average at physical events", two_state_at_real, "1/s")
show("Model hole mass", MASS_RATIO, "m0")
show("Model temperature", TEMPERATURE, "K")
show("Model phonon energy", 1000 * PHONON, "meV")
show("Model gap", GAP, "eV")
show("Model field", FIELD / 1e5, "kV/cm")
show("Model film thickness", THICKNESS * 1e9, "nm")
show("Model hole density", DENSITY / 1e6, "1/cm^3")
show("Events recorded in main run", main["events"], digits=7)
show("Main run null fraction", 100 * main["null"], "%")
show("Main run rate from null count", main["counted"][0], "1/s")
show("Standard error of that rate", main["counted"][1], "1/s", 2)
show("Main run rate from time integral", main["timed"][0], "1/s")
show("Main run average at physical events", main["at_real"], "1/s")
show("Direct run rate without null events", direct[0], "1/s")
show("Standard error of direct rate", direct[1], "1/s", 2)
show("Doubled total rate: null fraction", 100 * double["null"], "%")
show("Doubled total rate: inferred rate", double["counted"][0], "1/s")
show("High field", HIGH_FIELD / 1e5, "kV/cm")
show("High-field rate from null count", hot["counted"][0], "1/s")
show("High-field rate from time integral", hot["timed"][0], "1/s")
show("Undersized total rate", LOW_TOTAL, "1/s")
show("Undersized run: inferred rate", undersized["counted"][0], "1/s")
show("Undersized run: time average of intended rate", undersized["timed"][0], "1/s")
show("Rough mobility e/(mass*rate)", rough_mobility, "cm^2/Vs", 3)
show("Main run mobility", run_mobility, "cm^2/Vs", 3)
show("Standard error of mobility", mobility_error, "cm^2/Vs", 2)
show("Energy where physical rate reaches total rate", limit_energy, "eV", 3)
show("Main run events above that limit", main["excessive"], "fraction", 2)
show("Equilibrium rate, nonparabolic density of states without overlap factor", bent_rate, "1/s", 3)
show("Energy at rate limit, nonparabolic density of states without overlap factor", bent_limit, "eV", 3)
show("Surface hits per hole", surface_rate, "1/s", 3)
show("First subband spacing", 1000 * subband_gap, "meV", 3)
show("Thermal energy kT", 1000 * KT, "meV", 3)
show("Collisions blocked by Pauli exclusion", 100 * blocked, "%", 2)
show("Assumed mass anisotropy ratio", AXIS_RATIO)
show("Acceleration on light axis / isotropic", light_gain, digits=3)
show("Acceleration on heavy axis / isotropic", heavy_gain, digits=3)
show("Warm operating temperature", WARM, "K")
show("Equilibrium rate when warm", warm_rate, "1/s", 3)
show("Equilibrium holes above gap energy", above_gap, "fraction", 2)
show("Interband tunnelling exponent", tunnel_exponent, digits=3)
print("no test failed")
```

Printed output:

```
Given total event rate: 5e+13 1/s
Given null fraction: 72 %
Physical fraction: 28 %
Inferred time-averaged physical rate: 1.4e+13 1/s
Mean time between all events: 20 fs
Mean time between physical collisions: 71.43 fs
Null events per physical event: 2.571
Rate if null fraction is 72.5%: 1.375e+13 1/s
Rate if null fraction is 71.5%: 1.425e+13 1/s
Two-state lower rate: 1.05e+13 1/s
Two-state higher rate: 2.1e+13 1/s
Two-state time share at lower rate: 66.67 %
Two-state null fraction: 72 %
Two-state rate from waiting times: 1.4e+13 1/s
Two-state average at physical events: 1.575e+13 1/s
Model hole mass: 0.2 m0
Model temperature: 300 K
Model phonon energy: 15 meV
Model gap: 0.33 eV
Model field: 1 kV/cm
Model film thickness: 30 nm
Model hole density: 2e+17 1/cm^3
Events recorded in main run: 3600000
Main run null fraction: 71.64 %
Main run rate from null count: 1.418e+13 1/s
Standard error of that rate: 4.6e+10 1/s
Main run rate from time integral: 1.419e+13 1/s
Main run average at physical events: 1.737e+13 1/s
Direct run rate without null events: 1.421e+13 1/s
Standard error of direct rate: 5.9e+10 1/s
Doubled total rate: null fraction: 85.92 %
Doubled total rate: inferred rate: 1.408e+13 1/s
High field: 5 kV/cm
High-field rate from null count: 1.672e+13 1/s
High-field rate from time integral: 1.677e+13 1/s
Undersized total rate: 1.5e+13 1/s
Undersized run: inferred rate: 1.223e+13 1/s
Undersized run: time average of intended rate: 1.556e+13 1/s
Rough mobility e/(mass*rate): 628 cm^2/Vs
Main run mobility: 513 cm^2/Vs
Standard error of mobility: 21 cm^2/Vs
Energy where physical rate reaches total rate: 0.372 eV
Main run events above that limit: 5e-06 fraction
Equilibrium rate, nonparabolic density of states without overlap factor: 1.94e+13 1/s
Energy at rate limit, nonparabolic density of states without overlap factor: 0.132 eV
Surface hits per hole: 4.01e+12 1/s
First subband spacing: 6.27 meV
Thermal energy kT: 25.9 meV
Collisions blocked by Pauli exclusion: 2.1 %
Assumed mass anisotropy ratio: 2
Acceleration on light axis / isotropic: 1.26
Acceleration on heavy axis / isotropic: 0.63
Warm operating temperature: 358 K
Equilibrium rate when warm: 1.85e+13 1/s
Equilibrium holes above gap energy: 1.2e-05 fraction
Interband tunnelling exponent: 5.79e+03
no test failed
```
